Mid-region voltage drop of a power rectifier at high injection

The middle region of a p⁺–i–n⁺ rectifier carries a forward voltage drop V_M that does not depend on the current density J when the premises below hold. The reason is that the carrier density there rises in proportion to J, so the conductivity rises in the same proportion. This page derives V_M as a function of two ratios, the half-width over the diffusion length and the electron mobility over the hole mobility. It then evaluates the result for a model of a platinum-diffused silicon diode of the 1200 V class.

1. Geometry, symbols and premises

The middle region extends from x = −d to x = +d, so its half-width is d. The p⁺ region adjoins it at x = −d and the n⁺ region at x = +d. Forward current flows in the +x direction, and J > 0. A prime denotes d/dx. The elementary charge is q > 0.

V_M is the electrostatic potential at x = −d minus that at x = +d. With E the field component along +x,

V_M = ∫ E dx, taken from −d to +d.   (1)

Symbols:

V_T = kT/q, the thermal voltage
μₙ, μₚ: electron and hole mobilities
b = μₙ/μₚ
B = (μₙ − μₚ)/(μₙ + μₚ) = (b − 1)/(b + 1)

Since b is positive and finite, |B| < 1. A useful identity is 1 − B² = 4b/(b + 1)².

The premises are:

(a) The problem is one-dimensional and steady, with uniform temperature.

(b) Injection is high. Both carrier densities far exceed the density of fixed charge, and the region is quasi-neutral, so p = n in the transport equations.

(c) The mobilities are constants, independent of position, field and carrier density. Carriers are non-degenerate, so the Einstein relations Dₙ = μₙV_T and Dₚ = μₚV_T hold.

(d) The net recombination rate is R = n/τ with a constant τ.

(e) The end regions are ideal emitters. No electron current enters the p⁺ region, and no hole current enters the n⁺ region:

Jₙ(−d) = 0 and Jₚ(+d) = 0.   (2)

Premise (d) follows from the Shockley–Read–Hall rate if the platinum is modelled as a uniform set of single-level centres. That rate is

R = (np − nᵢ²)/[τₚ₀(n + n₁) + τₙ₀(p + p₁)].

Here nᵢ is the intrinsic density, and n₁ and p₁ are the carrier densities that would exist with the Fermi level at the level of the centre. The constants τₙ₀ and τₚ₀ are the electron and hole capture lifetimes. For n = p far above nᵢ, n₁ and p₁, the numerator becomes n² and the denominator (τₙ₀ + τₚ₀)n. Hence R = n/τ with τ = τₙ₀ + τₚ₀.

2. The field and the two currents

With p = n, drift and diffusion give

Jₙ = qμₙnE + qDₙn′
Jₚ = qμₚnE − qDₚn′.   (3)

Their sum is the total current density:

J = q(μₙ + μₚ)nE + q(Dₙ − Dₚ)n′.

The Einstein relations turn Dₙ − Dₚ into V_T(μₙ − μₚ). Solving for E gives

E = J/[q(μₙ + μₚ)n] − B V_T n′/n.   (4)

The first term is the ohmic field. The second is the Dember field, which arises because the two carrier types diffuse at different rates.

Next, put (4) into the electron current. The part proportional to J is μₙJ/(μₙ + μₚ) = bJ/(b + 1). The part proportional to qn′ has the coefficient

Dₙ − Dₙ(Dₙ − Dₚ)/(Dₙ + Dₚ) = 2DₙDₚ/(Dₙ + Dₚ).

This defines the ambipolar diffusion coefficient

Dₐ = 2DₙDₚ/(Dₙ + Dₚ) = 2V_T μₙμₚ/(μₙ + μₚ).   (5)

The hole current follows as Jₚ = J − Jₙ. Therefore

Jₙ = bJ/(b + 1) + qDₐn′
Jₚ = J/(b + 1) − qDₐn′.   (6)

3. The carrier profile

Steady-state continuity for electrons reads Jₙ′ = qR = qn/τ. The total current density J is uniform in one-dimensional steady flow, so differentiating the first line of (6) gives

Dₐn″ = n/τ, or n″ = n/Lₐ² with Lₐ = √(Dₐτ).   (7)

Define the scaled coordinate y = x/Lₐ and the scaled half-width u = d/Lₐ. The general solution is

n = A cosh y + C sinh y.

The boundary conditions (2), inserted in (6), fix both slopes:

n′(−d) = −bJ/[(b + 1)qDₐ]
n′(+d) = J/[(b + 1)qDₐ].   (8)

From the general solution, n′(±d) = (C cosh u ± A sinh u)/Lₐ. Subtracting the slope at −d from that at +d leaves A:

A sinh u/Lₐ = J/(2qDₐ).

Adding the two slopes leaves C:

C cosh u/Lₐ = (1 − b)J/[2(b + 1)qDₐ] = −BJ/(2qDₐ).

With the density scale

N₀ = JLₐ/(2qDₐ) = Jτ/(2qLₐ),   (9)

the profile is

n = N₀[cosh y/sinh u − B sinh y/cosh u].   (10)

Integration checks the normalisation. The odd term drops out, and ∫ n dx = 2N₀Lₐ = Jτ/q. The stored electron charge per area thus has magnitude Jτ. This agrees with the boundary conditions: all the current enters as holes at −d and leaves as electrons at +d, so the total recombination current must equal J.

4. Writing the profile as one hyperbolic cosine

Factor 1/sinh u out of the bracket in (10):

n = (N₀/sinh u)[cosh y − B tanh u sinh y].

Since |B tanh u| < 1, there is a real number y₀ with tanh y₀ = B tanh u. Define

s = √(1 − B² tanh² u).   (11)

Then cosh y₀ = 1/s and sinh y₀ = B tanh u/s. The addition theorem for cosh gives

n = (N₀s/sinh u) cosh(y − y₀).   (12)

This form shows that n is positive everywhere. Also, |tanh y₀| < tanh u implies |y₀| < u, so the minimum lies inside the region and equals

n_min = N₀s/sinh u.   (13)

5. Integrating the field

The ohmic and Dember parts of (4) are integrated separately.

Ohmic part. Because dx = Lₐdy, equation (12) gives

V_ohm = {JLₐ/[q(μₙ + μₚ)N₀]} (sinh u/s) ∫ dy/cosh(y − y₀), from −u to +u.

The definition of N₀ reduces the factor in braces to

2Dₐ/(μₙ + μₚ) = 4V_T μₙμₚ/(μₙ + μₚ)² = V_T · 4b/(b + 1)².   (14)

This is the step at which J cancels.

An antiderivative of 1/cosh z is 2 arctan(tanh(z/2)). Since tanh is odd, the integral is

I = 2 arctan t₁ + 2 arctan t₂,

with t₁ = tanh[(u − y₀)/2] and t₂ = tanh[(u + y₀)/2].

Both |t₁| and |t₂| are below 1, so 1 − t₁t₂ > 0 and the arctangents add without a jump of π:

arctan t₁ + arctan t₂ = arctan[(t₁ + t₂)/(1 − t₁t₂)].

Multiply numerator and denominator by cosh[(u − y₀)/2] cosh[(u + y₀)/2]. The numerator becomes sinh u, because the two half-arguments sum to u. The denominator becomes cosh y₀, because they differ by y₀. Hence

I = 2 arctan(sinh u/cosh y₀) = 2 arctan(s sinh u).   (15)

Combining (14) and (15),

V_ohm = V_T [8b/(b + 1)²] (sinh u/s) arctan(s sinh u).   (16)

Dember part. The integral of n′/n is a logarithm:

V_Dem = −BV_T ln[n(+d)/n(−d)].

From (10), n(±d) = N₀(coth u ∓ B tanh u). Dividing both densities by N₀ coth u gives

V_Dem = BV_T ln[(1 + B tanh² u)/(1 − B tanh² u)].   (17)

The logarithm has the same sign as B, so V_Dem is never negative. It vanishes for equal mobilities.

6. Result

V_M = (kT/q) { [8b/(b + 1)²] (sinh u/s) arctan(s sinh u) + B ln[(1 + B tanh² u)/(1 − B tanh² u)] }   (18)

with u = d/Lₐ, b = μₙ/μₚ, B = (b − 1)/(b + 1) and s = √(1 − B² tanh² u).

No quantity on the right contains J. Under premises (a) to (e), changing J rescales the density profile and leaves the field unchanged at every point.

Equation (18) is also unchanged when b is replaced by 1/b. This replacement sends B to −B, while b/(b + 1)², s and the product of B with the logarithm keep their values. Exchanging the two mobilities therefore mirrors the density profile about x = 0 without altering V_M.

7. Limits

Short region, u → 0. To leading order sinh u = u, tanh u = u, s = 1 and arctan(s sinh u) = u. The ohmic part becomes 2(1 − B²)u²V_T. In the Dember part, ln[(1 + Bu²)/(1 − Bu²)] becomes 2Bu², which contributes 2B²u²V_T. The terms in B² cancel:

V_M → 2(kT/q)u².   (19)

Substituting u² = d²/(Dₐτ) and (5) gives the equivalent form

V_M → (d²/τ)(1/μₙ + 1/μₚ).

The thermal voltage has cancelled, so in this limit temperature enters through the mobilities and the lifetime.

Long region, u → ∞. Now tanh u → 1 and s → √(1 − B²) = 2√b/(b + 1). The argument s sinh u grows without bound, and for large X

arctan X = π/2 − 1/X + O(1/X³).

The ohmic part divided by V_T is therefore

2(1 − B²)[(π/2)(sinh u/s) − 1/s²] + O(e⁻²ᵘ).

Replacing sinh u by eᵘ/2 and s by its limit changes this by terms of order e⁻ᵘ. The first term becomes (π/2)√(1 − B²) eᵘ = [π√b/(b + 1)] eᵘ, and the second becomes −2. The Dember part tends to B ln[(1 + B)/(1 − B)] = B ln b. Altogether,

V_M = (kT/q){[π√b/(b + 1)] eᵘ − 2 + B ln b + O(e⁻ᵘ)}.   (20)

The leading behaviour is V_M → (kT/q)[π√b/(b + 1)] eᵘ. The drop thus changes from quadratic growth in d/Lₐ to exponential growth.

8. A test of quasi-neutrality

The field obtained from the currents can be put into Poisson's equation to see how much space charge it requires. With z = y − y₀, equations (4), (12) and (14) give

E = (V_T/Lₐ)[(1 − B²)(sinh u/s)/cosh z − B tanh z].

Differentiation yields

E′ = −(V_T/Lₐ²)[(1 − B²)(sinh u/s) sinh z + B]/cosh² z.

Because cosh² z = 1 + sinh² z ≥ 2|sinh z|, the ratio |sinh z|/cosh² z is at most 1/2. The ratio 1/cosh² z is at most 1. Let N_f be the signed density of fixed charge in units of q, including charged platinum centres. Poisson's equation, εE′ = q(p − n + N_f), then requires

|n − p| ≤ |N_f| + δ,

δ = [εV_T/(qLₐ²)][(1/2)(1 − B²)(sinh u/s) + |B|].   (21)

Quasi-neutrality is self-consistent when |N_f| + δ is small compared with n_min.

9. Numerical illustration: platinum-diffused silicon diode of the 1200 V class

The temperature is 300 K. The following parameters are assumed and define the model diode:

half-width d = 60 µm, so the full width is 120 µm
electron mobility μₙ = 1200 cm²/(V s)
hole mobility μₚ = 400 cm²/(V s)
high-injection lifetime set by the platinum centres, τ = 600 ns
current density J = 100 A/cm²
magnitude of the fixed charge density, |N_f| = 10¹⁴ cm⁻³

The derived quantities are:

V_T = 25.9 mV
b = 3.00, B = 0.500
Dₐ = 15.5 cm²/s
Lₐ = 30.5 µm
u = d/Lₐ = 1.97
s = 0.877

Equations (16) and (17) give the two parts of the drop:

V_ohm = 195 mV
V_Dem = 12.9 mV
V_M = 208 mV

For comparison, the short-region form (19) gives 200 mV, which lies below V_M. The leading long-region term gives 251 mV, which lies above it. Including the constant terms of (20) changes the latter to 214 mV.

The premise of high injection can be checked at the assumed current density. Equation (9) gives N₀ = 6.14 × 10¹⁶ cm⁻³, and (13) gives n_min = 1.54 × 10¹⁶ cm⁻³. With the compiled static dielectric constant of silicon, 11.7 (300 K, Ioffe Institute), equation (21) gives δ = 3.59 × 10¹⁰ cm⁻³. The sum |N_f| + δ is 0.65 percent of n_min, so p = n is self-consistent in this model.

Doubling J to 200 A/cm² doubles the carrier density at every point and leaves V_M at 208 mV. The power per area that the field delivers to the carriers in the middle region, ∫ JE dx = JV_M, then rises from 20.8 to 41.5 W/cm².

Halving the lifetime at fixed mobilities has a different effect. It multiplies u by √2, giving u = 2.78, and raises V_M to 527 mV. The drop more than doubles, whereas the quadratic form (19) alone would have doubled it.